# Appendix A. The paraxial assumption and the dark line printed by a π phase edge

A transparent mask whose phase steps by $\pi$ along a straight edge casts a dark line on a plane a distance $g$ behind it. In Fresnel diffraction at wavelength $\lambda$, a low exposure threshold $T$ turns this line into a printed feature of width $w_0=\sqrt{T\lambda g}$. This appendix locates the paraxial assumption in the derivation of that result, removes it while keeping the other premises, and derives the change in width. To first order in $\lambda/g$ and at low threshold, the relative change is $T\lambda/(16g)$. At a wavelength of 193 nm, a gap of 1000 nm and a threshold of 0.1, this term is 0.121 %, and the whole effect of the assumption on the width is 0.143 nm.

## A.1 Premises and conventions

The mask lies in the plane $z=0$ with its edge along the $y$ axis, and the image is recorded in the plane $z=g$. Nothing depends on $y$. The time factor is $e^{-i\omega t}$, $\lambda$ is the wavelength in the gap, $k=2\pi/\lambda$, and $\sqrt{i}=e^{i\pi/4}$. The premises are the following.

1. The light is a monochromatic scalar field $U$ that obeys the Helmholtz equation in a uniform, lossless gap.
2. The mask is thin and is lit by a plane wave of unit amplitude at normal incidence, so that the field just behind it is $U(x,0)=\operatorname{sgn}x$.
3. Each plane-wave component in the gap travels or decays away from the mask. The recording plane sends no wave back.
4. The exposure is $I=|U(x,g)|^2$. The printed line is the interval around $x=0$ in which $I<T$, with $0<T<1$, and its width is the full length of that interval.
5. Propagation is paraxial: for every transverse wavenumber $q$, the longitudinal wavenumber is taken to be $k-q^2/(2k)$.

Premise 5 is the one examined. A subscript F marks quantities calculated with it, and $U$, $I$ and $w$ without that subscript follow from premises 1 to 4 alone. Two dimensionless variables are used,

$$
v=x\sqrt{\frac{2}{\lambda g}},\qquad \varepsilon=\frac{1}{kg}=\frac{\lambda}{2\pi g}, \tag{A1}
$$

which are related by $x^2/g^2=\pi\varepsilon v^2$. A line whose boundaries lie at $\pm v$ has the width $v\sqrt{2\lambda g}$.

## A.2 The part of the derivation that does not use premise 5

Under premises 1 and 3, a component $e^{iqx}$ of the field at the mask arrives at the recording plane multiplied by the transfer function $e^{igk_z}$. Here $k_z=\sqrt{k^2-q^2}$ for $|q|\le k$, and $k_z=i\sqrt{q^2-k^2}$ for the evanescent components with $|q|>k$. By the convolution theorem,

$$
U(x,g)=\int_{-\infty}^{\infty}K(s)\,U(x-s,0)\,ds,\qquad
K(s)=\frac{1}{2\pi}\int_{-\infty}^{\infty}e^{iqs+igk_z}\,dq. \tag{A2}
$$

The integral of the kernel $K$ over all $s$ is the transfer function at $q=0$, which is $e^{ikg}$. A mask without a step therefore gives $I=1$, and $T$ is a fraction of the clear-field exposure.

Since $k_z$ is even in $q$, the kernel is even in $s$. Inserting premise 2 gives

$$
U(x,g)=\int_{-\infty}^{x}K(s)\,ds-\int_{x}^{\infty}K(s)\,ds=2\int_0^xK(s)\,ds. \tag{A3}
$$

The paraxial form of $k_z$ is also even in $q$, so (A3) holds with or without premise 5. In both cases the field is odd in $x$, the exposure vanishes at $x=0$, and the line is centred on the edge. Dropping premise 5 can thus change the width of the line, but it can neither displace the line nor fill in its zero.

Equation (A3) also identifies the directions that matter. Two mask points at $x-s$ and $x+s$ are equally far from the point of observation. If $s>|x|$, they lie on opposite sides of the edge and their contributions cancel. The contributions that survive come along directions inclined to the normal by at most $\arctan(|x|/g)$.

## A.3 Where the assumption enters

For $|q|<k$ the longitudinal wavenumber has the expansion

$$
k_z=k-\frac{q^2}{2k}-\frac{q^4}{8k^3}-\dots \tag{A4}
$$

Premise 5 keeps the first two terms and uses them on the whole $q$ axis. This substitution in (A2) is the single place where it enters. The integral for the kernel becomes Gaussian and gives

$$
K_F(s)=\frac{e^{ikg}}{\sqrt{i\lambda g}}\exp\!\left(\frac{i\pi s^2}{\lambda g}\right). \tag{A5}
$$

Put $u=s\sqrt{2/(\lambda g)}$ and define the Fresnel integrals by $C(v)+iS(v)=\int_0^v e^{i\pi u^2/2}\,du$. Equation (A3) then yields

$$
U_F=e^{ikg}(1-i)\,[C(v)+iS(v)],\qquad I_F=2\,[C(v)^2+S(v)^2]. \tag{A6}
$$

The slope of this profile, and later its correction, can be written with two real functions $P$ and $Q$:

$$
P(v)+iQ(v)=[C(v)-iS(v)]\,e^{i\pi v^2/2}=\int_0^v e^{i\pi(v^2-u^2)/2}\,du. \tag{A7}
$$

Differentiating (A6) gives $dI_F/dv=4P$. For $0<v\le1$ the phase of the last integrand lies between $0$ and $\pi/2$, so both $P$ and $Q$ are positive. The exposure therefore rises monotonically from zero at the edge to the value 1.60 at $v=1$. Each threshold allowed by premise 4 is crossed once in this interval, at a point $v_F$, and the paraxial width is $w_F=v_F\sqrt{2\lambda g}$.

Near the edge, $C=v-\pi^2v^5/40+\dots$ and $S=\pi v^3/6+\dots$, so that

$$
I_F=2v^2\left(1-\frac{\pi^2v^4}{45}+\dots\right). \tag{A8}
$$

The leading term is $4x^2/(\lambda g)$. It equals $T$ at $x=\pm\tfrac12\sqrt{T\lambda g}$, that is, at $v^2=T/2$. Inserting this value in the bracket of (A8) gives

$$
w_F=w_0\left[1+\frac{\pi^2T^2}{360}+O(T^4)\right],\qquad w_0=\sqrt{T\lambda g}. \tag{A9}
$$

The formula for $w_0$ thus contains two separate approximations, premise 5 and the truncation of (A8) at low threshold. To isolate the first, the widths with and without premise 5 are compared at the same threshold, through

$$
\Delta=\frac{w}{w_F}-1 .
$$

The spectrum of the mask does not by itself make $\Delta$ small. By (A3), the slope of the field at the edge is twice $K(0)$, and by (A2) every transverse wavenumber enters $K(0)$ with the same weight apart from the transfer function. At $|q|=k$ premise 5 misplaces the phase of that function by $kg/2$, an error that grows with the gap, and beyond $|q|=k$ it replaces decaying waves by undamped ones. The size of $\Delta$ has to be found from the kernel itself.

## A.4 The kernel without the assumption

The Hankel function of the first kind has the plane-wave representation

$$
H_0^{(1)}(kr)=\frac{1}{\pi}\int_{-\infty}^{\infty}\frac{e^{iqs+igk_z}}{k_z}\,dq,\qquad r=\sqrt{s^2+g^2},
$$

valid for $g>0$ with the branch of $k_z$ chosen in Section A.2. Differentiation with respect to $g$ removes the denominator and turns the right-hand side into $2iK(s)$. On the left, the derivative of $H_0^{(1)}$ is $-H_1^{(1)}$, and $\partial r/\partial g=g/r$. Hence

$$
K(s)=\frac{ikg}{2r}\,H_1^{(1)}(kr). \tag{A10}
$$

This is the two-dimensional Rayleigh–Sommerfeld kernel of the first kind, and it includes the evanescent components. With $\rho=r/g=\sqrt{1+\pi\varepsilon u^2}$ and $H_1^{(1)}=J_1+iY_1$, equation (A3) gives the exposure under premises 1 to 4:

$$
I=\frac{\pi}{\varepsilon}\left[\left(\int_0^v\frac{J_1(\rho/\varepsilon)}{\rho}\,du\right)^2+\left(\int_0^v\frac{Y_1(\rho/\varepsilon)}{\rho}\,du\right)^2\right]. \tag{A11}
$$

The paraxial profile is a function of $v$ alone, whereas (A11) depends on $\varepsilon$ as well. To expand in this parameter, define a function $h$ by

$$
H_1^{(1)}(\zeta)=\sqrt{\frac{2}{\pi\zeta}}\;e^{i(\zeta-3\pi/4)}\,h(1/\zeta),\qquad
h(\eta)=1+\frac{3i}{8}\eta+\frac{15}{128}\eta^2+O(\eta^3). \tag{A12}
$$

The series is Hankel's asymptotic expansion for large positive $\zeta$, a power series in $i\eta$ with real coefficients. Here $\eta=1/(kr)=\varepsilon/\rho$ does not exceed $\varepsilon$, so the condition $\varepsilon\ll1$ makes the expansion applicable at every $s$.

Write $b=\pi u^2$, so that $\rho=\sqrt{1+\varepsilon b}$ and $k(r-g)=(\rho-1)/\varepsilon=b/(1+\rho)$. The kernel becomes

$$
K=\frac{e^{ikg}}{\sqrt{i\lambda g}}\,\kappa(b,\varepsilon),\qquad
\kappa=\rho^{-3/2}\exp\!\left(\frac{ib}{1+\rho}\right)h\!\left(\frac{\varepsilon}{\rho}\right). \tag{A13}
$$

At $\varepsilon=0$ this reduces to $\kappa=e^{ib/2}$, which is (A5). Premise 5 therefore amounts to three simplifications. It drops the amplitude factor $\rho^{-3/2}$, the product of the obliquity $g/r$ and the cylindrical spreading $(g/r)^{1/2}$. It replaces the path difference $r-g$ by the parabola $s^2/(2g)$. It also sets $h$ equal to one.

## A.5 The first correction

### The kernel

At fixed $b$, the three factors in (A13) are expanded with

$$
\rho^{-3/2}=1-\frac{3\varepsilon b}{4}+\dots,\qquad
\frac{b}{1+\rho}=\frac b2-\frac{\varepsilon b^2}{8}+\dots,\qquad
h=1+\frac{3i\varepsilon}{8}+\dots
$$

Their product is

$$
\kappa=e^{ib/2}\left[1+\varepsilon\left(\frac{3i}{8}-\frac{3b}{4}-\frac{ib^2}{8}\right)+O(\varepsilon^2)\right]. \tag{A14}
$$

The same term follows from the transfer function. The first omitted term of (A4) multiplies that function by $1-igq^4/(8k^3)$. Since $q^4$ acts on the kernel as $\partial_s^4$, this adds $-i\varepsilon/(8\pi^2)$ times the fourth derivative of $K_F$ with respect to $u$. The derivative is

$$
\frac{d^4}{du^4}e^{i\pi u^2/2}=\pi^2\,(b^2-6ib-3)\,e^{ib/2},
$$

and multiplication by $-i\varepsilon/(8\pi^2)$ reproduces (A14). The three first-order terms are thus together the image of the quartic term in $k_z$.

### The field and the exposure

Because the correction to the kernel is a derivative, its integral in (A3) is elementary:

$$
\frac{d}{du}\left[\frac{3iu-\pi u^3}{8}\,e^{i\pi u^2/2}\right]=\left(\frac{3i}{8}-\frac{3b}{4}-\frac{ib^2}{8}\right)e^{ib/2}.
$$

The bracket vanishes at $u=0$, so at fixed $v$ the field is

$$
U=e^{ikg}(1-i)\left[C+iS+\frac{\varepsilon}{8}\,(3iv-\pi v^3)\,e^{i\pi v^2/2}+O(\varepsilon^2)\right]. \tag{A15}
$$

In the squared modulus, the cross term contains the combination defined in (A7). It equals $\tfrac12\varepsilon\operatorname{Re}[(3iv-\pi v^3)(P+iQ)]$, which gives

$$
I=I_F+\varepsilon I_1+O(\varepsilon^2),\qquad I_1=-\frac v2\left(\pi v^2P+3Q\right). \tag{A16}
$$

### The width

Let the threshold crossing move from $v_F$ to $v_F+\delta v$. To first order, the condition $I=T$ reads $4P\,\delta v+\varepsilon I_1=0$. Division by $v_F$ gives the first correction to the width,

$$
\Delta_1=\frac{\varepsilon}{8}\left[\pi v_F^2+\frac{3Q(v_F)}{P(v_F)}\right],\qquad \Delta=\Delta_1+O(\varepsilon^2). \tag{A17}
$$

This result holds for any fixed threshold with $0<T<1$. Since $P$ and $Q$ are positive at $v_F$, the first-order term lowers the exposure on the flanks of the line and widens the line at every such threshold.

At low threshold, (A7) gives $P\simeq v$ and $Q\simeq\pi v^3/3$. The two terms in the bracket of (A17) are then equal, and with $v_F^2\simeq T/2$,

$$
\Delta_1\simeq\frac{\pi T\varepsilon}{8}=\frac{T\lambda}{16g}=\frac14\tan^2\theta,\qquad \tan\theta=\frac{w_0}{2g}. \tag{A18}
$$

The angle $\theta$ is the one under which the half-width of the line is seen from the mask edge, and it is the limiting angle found in Section A.2. The factor $\tfrac14$ can be traced to the amplitude in (A13). The mean of $\rho^{-3/2}\simeq1-3s^2/(4g^2)$ over $0\le s\le x$ is $1-x^2/(4g^2)$. The field, which is linear in $x$ near the edge, is weakened by this factor, and the crossing moves outward by the same fraction to restore the threshold.

## A.6 The term that survives at vanishing threshold

The correction (A18) is proportional to $T$, so a term of order $\varepsilon^2$ without a factor $T$ can compete with it when the threshold is low. To compare the two, treat $T$ and $\varepsilon$ as small quantities of the same order. With $a=\pi v^2$ and $u=vt$, equations (A3) and (A13) become

$$
I=2v^2\,|M|^2,\qquad M(a,\varepsilon)=\int_0^1\kappa(at^2,\varepsilon)\,dt. \tag{A19}
$$

Through total degree two in $b$ and $\varepsilon$, the kernel is

$$
\kappa=1+i\left(\frac b2+\frac{3\varepsilon}{8}\right)-\frac{b^2}{8}-\frac{15\,b\varepsilon}{16}+\frac{15\,\varepsilon^2}{128}+\dots
$$

The integration over $t$ replaces $b$ by $a/3$ and $b^2$ by $a^2/5$:

$$
M=1+i\left(\frac a6+\frac{3\varepsilon}{8}\right)-\frac{a^2}{40}-\frac{5a\varepsilon}{16}+\frac{15\,\varepsilon^2}{128}+\dots
$$

Reversing the signs of both $a$ and $\varepsilon$ leaves $\rho$ unchanged and turns the exponential in (A13) and the series for $h$ into their complex conjugates. The expansion of $|M|^2$ therefore has no terms of odd total degree. Writing $O_4$ for terms of total degree four and higher, one finds

$$
|M|^2=1-\frac{a^2}{45}-\frac{a\varepsilon}{2}+\frac{3\varepsilon^2}{8}+O_4. \tag{A20}
$$

By (A19), the condition $I=T$ is equivalent to $w/w_0=1/|M|$, with $M$ taken at the crossing. Replacing $a$ there by its leading value $\pi T/2$ alters the right-hand side at degree four. The width is consequently

$$
w=\sqrt{T\lambda g}\left[1+\frac{\pi^2T^2}{360}+\frac{\pi T\varepsilon}{8}-\frac{3\varepsilon^2}{16}+O_4\right]. \tag{A21}
$$

The term in $T^2$ is already present in the paraxial width (A9). The part due to dropping premise 5 is

$$
\Delta=\frac{T\lambda}{16g}-\frac{3\lambda^2}{64\pi^2g^2}+O_4. \tag{A22}
$$

The negative term comes from $|h(\varepsilon)|^2=1+3\varepsilon^2/8+\dots$, which steepens the field at the edge itself and so narrows the line. To the order kept, the two terms cancel at the threshold

$$
T_*=\frac{3\varepsilon}{2\pi}=\frac{3\lambda}{4\pi^2g}. \tag{A23}
$$

The paraxial width is too small for $T>T_*$ and too large for $T<T_*$, and the ratio of the second term of (A22) to the first has the magnitude $T_*/T$. Completing the square in $\varepsilon$ gives a second form of the same result,

$$
\Delta=\frac{\pi^2T^2}{48}-\frac{3}{16}\left(\varepsilon-\frac{\pi T}{3}\right)^2+O_4. \tag{A24}
$$

At a fixed low threshold, the relative widening therefore has the maximum $\pi^2T^2/48$, reached at the gap $g=3\lambda/(2\pi^2T)$.

## A.7 Size of the correction

Take a wavelength in the gap of 193 nm, a gap of 1000 nm and a threshold of 0.1. The expansion parameter $\varepsilon$ is then 0.0307, and the leading width $w_0$ is 138.9 nm, which is less than the wavelength. The paraxial phase error at $|q|=k$ is 16.3 rad, while the limiting angle $\theta$ is 3.97°. The table lists the terms of (A21).

| Contribution | Term in $w/w_0$ | Relative size (%) | Length (nm) |
|---|---|---|---|
| Leading width | $1$ | | 138.9244 |
| Finite threshold, within premise 5 | $\pi^2T^2/360$ | 0.0274 | 0.0381 |
| Non-paraxial, first order | $\pi T\varepsilon/8$ | 0.121 | 0.1676 |
| Non-paraxial, second order | $-3\varepsilon^2/16$ | −0.0177 | -0.0246 |
| Sum | | | 139.1055 |

The series can be checked by solving for the threshold crossings numerically, without any expansion. The paraxial profile (A6) gives a width $w_F$ of 138.9626 nm, and the Hankel-function profile (A11) gives a width $w$ of 139.1059 nm. The latter differs from the sum in the table by 3.7 × 10⁻⁴ nm, which is the size of the remainder $O_4$ in this setting.

The numerical widths give a relative change $\Delta$ of 0.1031 %, against 0.1029 % from the two terms of (A22). The first-order formula (A17) gives 0.1207 %, and its low-threshold form (A18) gives 0.1206 %. The threshold lies above $T_*$, which is 0.0147 here, so the net change is a widening. The second-order term removes 14.7 % of the first-order one. At this wavelength and threshold, the maximum in (A24) is 0.206 % and lies at a gap of 293 nm.

Of the two approximations contained in $w_0$, premise 5 has the larger effect. It accounts for 0.143 nm, while the truncation at low threshold accounts for 0.0381 nm. Since $w_F$ is proportional to $\sqrt g$ at fixed threshold, dropping premise 5 changes the width as much as enlarging the gap by $g[(1+\Delta)^2-1]$ would change it in the paraxial model. That enlargement is 2.06 nm.

The relative change of exposure is larger at the first bright fringe than at the boundary of the line. In the profile (A6), this fringe lies at the first positive zero of $P$, where $v$ is 1.21 and the paraxial exposure is 1.80. There (A16) reduces to a change of $-\tfrac32\varepsilon vQ$, a fall of 2.94 %, and direct evaluation of (A11) at the same point gives a fall of 2.83 %. At the paraxial boundary of the line, $v=v_F$, equation (A11) gives a fall of 0.205 %, less than a tenth as much.

Under premises 1 to 4, and for small $T$ and $\varepsilon$, the width of the dark line is given by (A21). Its non-paraxial corrections are governed by $T\lambda/g$ and $(\lambda/g)^2$, and they remain small for a line narrower than the wavelength. In the setting considered, the width calculated without either approximation exceeds $\sqrt{T\lambda g}$ by 0.181 nm, or 0.131 %.